# Cubic Threshold Law for Internal Photoemission from a Semiconductor Valence Band, part 2

Light of photon energy \(h\nu\) excites electrons in a semiconductor, and some cross an oxide towards a gate. The yield \(Y\), the number entering the oxide conduction band per absorbed photon, is used to find a band offset. Electron energies \(E\) are counted from the semiconductor valence-band top at the interface, and the barrier top lies at \(E=\Phi\). The algebra is in atomic units, with \(\hbar\), the electron mass and the elementary charge equal to one. The excess energies are

\[
x=h\nu-\Phi,\qquad u=E-\Phi .
\]

The model assumes a full valence band, a linear edge \(N=a(h\nu-E)\) of the excited distribution with constant \(a\), isotropic directions and a conserved parallel wave vector \(k_\parallel\). The semiconductor band that holds the excited electrons has bottom \(E_b\) and mass \(m_s\); the oxide mass is \(m_{ox}\). With \(\gamma=m_{ox}/m_s\) and the kinetic energy at threshold \(B=\Phi-E_b\), the escape probability (the "full cone") is

\[
P(u)=\frac12\left[1-\sqrt{1-\frac{\gamma u}{B+u}}\,\right].
\]

Its leading term, \(\gamma u/(4B)\), gives the cubic law

\[
Y=\frac{a\gamma}{24B}\,(h\nu-\Phi)^3 ,
\]

so \(Y^{1/3}\) plotted against \(h\nu\) is a straight line that meets the axis at \(\Phi\). With the first correction,

\[
Y=\frac{a\gamma x^3}{24B}\left[1-\left(1-\frac{\gamma}{4}\right)\frac{x}{2B}+\dots\right].
\]

A direct count over energies and angles confirmed this near threshold.

If \(N\propto(x-u)^s\) and \(P\propto u^r\), the yield has the power \(s+r+1\). With \(r=1\), a step edge (\(s=0\)) gives 2, a square-root edge (\(s=1/2\)) gives \(5/2\) and the linear edge (\(s=1\)) gives 3. Reflection at an abrupt step makes \(r=3/2\), and the linear edge then gives \(7/2\).

For a general barrier, let \(W=E-k_\parallel^2/(2m_{ox})\) be the energy available for normal motion and \(T(W)\) the transmission. With the leading cone factor,

\[
Y=\frac{a\gamma}{4B}\int^{h\nu}T(W)\,\frac{(h\nu-W)^2}{2}\,dW .
\]

Tunnelling is included, because \(W\) may lie below \(\Phi\). Using this formula requires the shape of the barrier.

Q: Is the barrier not just the oxide conduction-band edge, tilted by the field?

A: There is also the attraction of the electron to the semiconductor, which polarizes more strongly than the oxide. Let the permittivities relative to vacuum be \(\varepsilon_s\) and \(\varepsilon_i\), and put a charge \(q\) in the oxide at distance \(z\) from the interface. At a point of the interface a distance \(r=\sqrt{\rho^2+z^2}\) from the charge, the normal field towards the semiconductor is

\[
e=\frac{qz}{\varepsilon_ir^3}.
\]

The interface acquires a sheet charge \(\sigma\), whose own normal field is \(2\pi\sigma\) pointing away from the sheet on each side. Continuity of the normal displacement requires

\[
\varepsilon_i(e-2\pi\sigma)=\varepsilon_s(e+2\pi\sigma)
\quad\Rightarrow\quad
2\pi\sigma=-\frac{\varepsilon_s-\varepsilon_i}{\varepsilon_s+\varepsilon_i}\,e .
\]

The potential of this sheet at the position of the charge is

\[
\int_0^\infty\frac{2\pi\sigma\rho\,d\rho}{r}
=-\frac{\varepsilon_s-\varepsilon_i}{\varepsilon_s+\varepsilon_i}\,\frac{qz}{\varepsilon_i}\int_0^\infty\frac{\rho\,d\rho}{(\rho^2+z^2)^2}
=-\frac{\varepsilon_s-\varepsilon_i}{\varepsilon_s+\varepsilon_i}\,\frac{q}{2\varepsilon_iz},
\]

since the last integral is \(1/(2z^2)\). The sheet charge grows in proportion to \(q\), so the energy is half of \(q\) times this potential. For an electron, \(q^2=1\), and the energy is

\[
-\frac{\kappa}{z},\qquad \kappa=\frac{\varepsilon_s-\varepsilon_i}{4\varepsilon_i(\varepsilon_s+\varepsilon_i)} .
\]

I use the optical permittivity for the oxide, on the assumption that its ions do not follow the fast electron. The image in the distant gate is neglected; for a metal gate behind the 10 nm film used below, it would lower the barrier top by about 0.004 eV.

Q: And the field then lowers the barrier. By how much?

A: Let \(F>0\) be the force on the electron towards the gate, and \(\Phi_0\) the oxide conduction edge at zero field without the image energy. The barrier is

\[
V(z)=\Phi_0-Fz-\frac{\kappa}{z}.
\]

Setting \(V'=-F+\kappa/z^2=0\) gives \(z_m=\sqrt{\kappa/F}\), and \(V''=-2\kappa/z^3<0\) shows that it is a maximum. There, \(Fz_m\) and \(\kappa/z_m\) both equal \(\sqrt{\kappa F}\), hence

\[
\Phi(F)=\Phi_0-2\sqrt{\kappa F}.
\]

Thresholds measured at several fields are plotted against \(\sqrt F\) and extrapolated to zero. The band offsets follow from \(\Phi_0\) and the two gaps. The semiconductor conduction edge lies at \(E_{g,s}\), and the oxide valence edge at \(\Phi_0-E_{g,ox}\), so

\[
\Delta E_c=\Phi_0-E_{g,s},\qquad \Delta E_v=E_{g,ox}-\Phi_0 .
\]

Both are positive when the oxide gap encloses the semiconductor gap.

Q: Give me numbers for a high-k stack.

A: Take silicon under 10 nm of HfO₂ with rough typical values: \(\Phi_0=3.1\) eV, gaps of 1.12 and 5.6 eV, permittivities \(\varepsilon_s=11.7\) and \(\varepsilon_i=4\), and an oxide mass of 0.2 electron masses. The mass in silicon is set to 1, so \(\gamma=0.2\), and \(E_b\) is placed at the silicon conduction edge, 1.12 eV. The slope \(a=0.1\) eV⁻² is a round model value, not derived from absorption or transport in silicon; as a constant it scales the yields and leaves the fitted thresholds unchanged. The oxide field is 0.5 MV/cm, a force of 0.05 eV/nm.

In atomic units \(\kappa=7.7/(16\times15.7)=0.0307\), which is 0.0441 eV nm. The barrier maximum lies at \(\sqrt{0.0441/0.05}=0.94\) nm, and the lowering is \(2\sqrt{0.0441\times0.05}=0.094\) eV. Thus

\[
\Phi=3.1-0.094=3.006\ \text{eV},\qquad B=3.006-1.12=1.886\ \text{eV},
\]

\[
\frac{a\gamma}{24B}=\frac{0.1\times0.2}{24\times1.886}=4.42\times10^{-4}\ \text{eV}^{-3}.
\]

At \(h\nu=3.8\) eV, \(x=0.794\) eV and \(x^3=0.501\) eV³, so the cubic law gives \(Y=2.21\times10^{-4}\). The table compares it with two less simple calculations, in units of \(10^{-4}\) electrons per absorbed photon.

| \(h\nu\) (eV) | cubic | full cone | wave |
|---|---|---|---|
| 3.5 | 0.53 | 0.47 | 0.48 |
| 3.8 | 2.21 | 1.85 | 2.01 |
| 4.0 | 4.34 | 3.50 | 3.95 |
| 4.2 | 7.52 | 5.85 | 6.88 |

"Full cone" keeps the unexpanded \(P(u)\) with unit transmission. "Wave" keeps the leading cone factor but computes \(T(W)\) for the image-rounded barrier.

Q: The full cone is 16% below your cubic law at 3.8 eV. Does the threshold survive that?

A: It moves. Fit a straight line to \(Y^{1/3}\) at eight photon energies from 3.5 to 4.2 eV. With the full cone, the intercept is 2.961 eV instead of 3.006 eV, a shift of \(-0.045\) eV.

The sign follows from the first correction. Write its bracket as \(1-cx\), with \(c=0.252\) eV⁻¹. The cube root is then proportional to \(f=x-cx^2/3\), a curve that bends downward. The tangent at a point \(x_0\) meets the axis at

\[
x_0-\frac{f(x_0)}{f'(x_0)}=\frac{-cx_0^2/3}{1-2cx_0/3}\simeq-\frac{c\,x_0^2}{3}.
\]

For the middle of the window, \(x_0=0.84\) eV, the last form gives \(-0.06\) eV. The rest of the difference comes from higher powers of \(x_0\) and from fitting a finite window instead of taking a tangent. A window closer to threshold reduces this shift as \(x_0^2\), but there the signal is smaller.

Q: And my square-root edge?

A: It is the largest of the threshold shifts found here. With \(s=1/2\) and the linear escape law, \(Y^{1/3}\propto x^{5/6}\). For this function \(f/f'=6x_0/5\), so its tangent meets the axis at \(x_0-6x_0/5=-x_0/5\), about \(-0.17\) eV. The fit over the same window gives \(-0.159\) eV. If the edge is of that kind, a cube-root plot places the threshold at 2.85 eV, too low by more than the field lowering itself. This shift decreases in proportion to \(x_0\). The choice of the power is thus a physical assumption that belongs to the quoted offset.

Q: Reflection changed the power to \(7/2\). Surely that hurts as well?

A: Less than the abrupt step suggests, for this barrier and this window. I solved the one-dimensional wave equation through \(V(z)\), cut off at \(E_b\) close to the interface and continued as a flat potential beyond 10 nm. The calculation takes normal incidence and lets \(T\) depend on \(W\) alone. The transmission is 0.43 at \(\Phi\) and 0.95 at 0.5 eV above it. The method was tested without the image term at the same field, at energies 0.2 eV below and 0.013, 0.3 and 0.8 eV above the barrier edge, against the solution in Airy functions; the two transmissions agree within 0.2%.

The fitted threshold is 3.009 eV, a shift of \(+0.003\) eV. The table shows why it is so small. The wave yield is 0.91 times the cubic yield at 3.5, 3.8 and 4.0 eV, and 0.915 times at 4.2 eV. A constant factor changes the slope of a cube-root plot, not its intercept. The transmission is not perfect, but its effect is almost a constant factor here. Much closer to \(\Phi\) the cubic law does not describe the wave yield, because tunnelling leaves a signal below the classical threshold. I would not carry the value \(+0.003\) eV over to another field, mass or window. These numbers also depend on where the image term is cut off: with the cut-off 1 eV higher, the two transmissions become 0.45 and 0.97, the wave yield is 0.94 times the cubic one, and the shift falls below 0.001 eV.

Q: Does the extrapolation to zero field remove the errors of the fit?

A: Only in part. Hold the photon window fixed and use the full cone at three fields. The true barrier tops and the fitted thresholds are as follows.

| field (MV/cm) | top (eV) | fitted (eV) |
|---|---|---|
| 0.25 | 3.034 | 2.992 |
| 0.50 | 3.006 | 2.961 |
| 1.00 | 2.967 | 2.917 |

The tops extrapolate to 3.100 eV, as they must. The fitted values extrapolate to 3.067 eV, which is 0.033 eV too low. The error of the fit grows from 0.042 to 0.050 eV with the field, mainly because in a fixed window a lower barrier means a larger \(x\); the smaller \(B\) adds a little. The extrapolation treats that growth as part of the field lowering and removes it, but the rest remains.

Q: So what are the band offsets, and how far do you trust them?

A: With the input barrier,

\[
\Delta E_c=3.1-1.12=1.98\ \text{eV},\qquad
\Delta E_v=5.6-3.1=2.50\ \text{eV}.
\]

The extrapolated fit would give 1.95 and 2.53 eV instead. An error in \(\Phi_0\) enters the two offsets with opposite signs. An error in the oxide gap enters \(\Delta E_v\) alone.

Q: That is a clean model. What would a real silicon and HfO₂ capacitor do to it?

A: A barrier near 3 eV and a conduction offset near 2 eV are in the regime of that material pair. A 10 nm film is thicker than the high-k layer of a typical modern transistor, but reasonable for a test capacitor. The window lies between the strong optical features of silicon, roughly at 3.4 and 4.3 eV, but a constant \(a\) is not a safe assumption there. The absorption coefficient of silicon rises by a factor of about 1.8 from 3.5 to 4.2 eV. For an escape depth of 1 nm, much shorter than the absorption length, the share of photons absorbed within reach of the interface rises almost as much. If \(a\) follows that share, a cube-root fit to an otherwise cubic yield places the threshold about 0.15 eV too high. Dividing the yield by this share before the cube root is taken is right only under that condition. Part of the added absorption towards 4.3 eV comes from direct transitions that end below the barrier and add no escaping electrons. How \(a\) varies across the window is therefore not settled by the absorption coefficient alone, and the 0.15 eV shows how large the effect can be, not a correction to apply. Real devices break the assumption of flat bands in silicon. With a static oxide permittivity of 20 and no interface charge, the silicon field is \(0.5\times20/11.7=0.855\) MV/cm. Over an escape depth of 1 nm, without screening, the bands change by 0.085 eV. The field drives electrons towards the interface, so an electron from the deeper end starts from a higher valence-band top, and its threshold is lower by that amount. This is nearly as large as the image lowering, and in this estimate it grows as \(F\), not as \(\sqrt F\), so it can bend the extrapolation. An inversion layer screens part of this field. In a classical estimate for p-type doping of \(10^{16}\) cm⁻³, the change over 1 nm is about 0.03, 0.05 and 0.08 eV at 0.25, 0.5 and 1 MV/cm, which is smaller and grows more slowly than \(F\). Real stacks often also have a thin silicon oxide layer under the HfO₂, which changes the barrier shape; its effect is not sized here.

Q: You also assumed a full valence band and no heat.

A: The first is safe for a silicon surface whose Fermi level lies 0.2 eV above the valence-band top. At 300 K, \(k_BT=0.026\) eV, and the fraction of empty states at the top is

\[
\frac{1}{e^{0.2/0.0259}+1}\simeq4\times10^{-4}.
\]

Heat can still blur the threshold through phonons, an effect that is not computed here. At the field and sign used here, the Fermi level at a silicon surface in equilibrium lies much higher than this, unless the silicon is very heavily p-doped, and the valence band is then fuller still. But a different problem arises, because the field gathers electrons in the silicon conduction band, more than \(10^{12}\) per cm² for p-type doping up to \(10^{18}\) cm⁻³. An electron at that band edge needs only \(\Phi-E_{g,s}=1.886\) eV to reach the barrier top, so it adds a signal with a lower threshold. That signal must be absent or subtracted before the cube root is taken.

Q: What would persuade you that a straight cube-root plot really gives the offset?

A: Straightness alone would not. The square-root edge would be fitted by a line over this window with an intercept 0.16 eV too low. I would move the lower and upper ends of the window and see whether the intercept stays in place, since the shifts from the edge shape and from the cone both depend on \(x_0\). I would compare the powers \(5/2\) and 3 on the same data, and examine whether the thresholds follow \(\sqrt F\) or contain a part linear in \(F\). Changing the power moves the intercept by construction, so the move itself says nothing about which power is right. The quality of the fit can help, but it does not always decide. With a linear edge and the full cone, both powers fit the yield over this window to within 3% (largest deviations 2.7% and 2.4%), yet the intercept is 0.094 eV too high with \(5/2\) and 0.045 eV too low with 3. If the cube-root intercept stays in place when the window is moved, the data support the cubic form over those windows, but a shift common to all of them is not excluded. For example, if electrons start evenly over 1 nm of the bent silicon bands described above, the intercept of a cubic yield stays in place to about 0.001 eV and is still 0.04 eV too low. If the intercept moves, the chosen form is inadequate, and the spread warns of an error without bounding it. With the square-root edge, the lower and upper halves of the window, split at 3.85 eV, give intercepts 0.13 and 0.20 eV too low. Their spread is 0.07 eV, less than half of the 0.16 eV error from the full window.

## Numbers as computed

```
input zero-field barrier: 3.10 eV
input gaps, Si and oxide: 1.12, 5.60 eV
input masses, Si and oxide: 1.0, 0.2 m_e
input distribution slope a: 0.10 1/eV^2
input permittivities Si, oxide optical, oxide static: 11.7, 4.0, 20.0
input oxide thickness: 10.0 nm
input oxide field: 0.50 MV/cm
input escape depth in Si: 1.0 nm
input temperature: 300 K
input Fermi level above valence top: 0.20 eV
image constant kappa: 0.0441 eV nm
barrier maximum position: 0.940 nm
barrier lowering: 0.0940 eV
threshold Phi at the field: 3.0060 eV
threshold kinetic energy B: 1.8860 eV
cubic prefactor a*gamma/(24B): 4.4184e-04 1/eV^3
counted/cubic yield at x = 0.02 eV: 0.9950
exponent from counting, x = 0.02 to 0.04 eV: 2.9928
exponent, step edge: 2.0000
exponent, square-root edge: 2.5000
exponent, linear edge: 3.0000
exponent, linear edge and abrupt reflection: 3.4966
first correction, measured and formula: 0.2511, 0.2518 1/eV
photon energy (eV) | yield per absorbed photon: cubic, full cone, wave
  3.50 | 5.325e-05, 4.748e-05, 4.848e-05
  3.80 | 2.211e-04, 1.853e-04, 2.006e-04
  4.00 | 4.339e-04, 3.499e-04, 3.953e-04
  4.20 | 7.520e-04, 5.846e-04, 6.881e-04
fit window: 3.50 to 4.20 eV
fitted threshold, full cone: 2.9609 eV
  shift from escape curvature: -0.0452 eV
fitted threshold, square-root edge: 2.8470 eV
  shift from edge shape: -0.1590 eV
fitted threshold, wave transmission: 3.0089 eV
  shift from reflection and tunnelling: +0.0028 eV
transmission at Phi: 0.433
transmission at Phi + 0.5 eV: 0.954
field 0.25 MV/cm: barrier top 3.0336 eV, fitted 2.9918 eV
field 0.50 MV/cm: barrier top 3.0060 eV, fitted 2.9609 eV
field 1.00 MV/cm: barrier top 2.9671 eV, fitted 2.9169 eV
zero-field barrier from true tops: 3.1000 eV
zero-field barrier from full-cone fits: 3.0668 eV
conduction-band offset: 1.98 eV
valence-band offset: 2.50 eV
Si band bending over escape depth (unscreened): 0.0855 eV
thermal energy kT: 0.0259 eV
empty fraction at valence top: 4.36e-04
```
